**Thick-barrier factorization of tunneling between unequal electrodes**

For a rectangular barrier of thickness $d$ and decay constant $\kappa$ between electrodes with wavevectors $k_1$ and $k_2$, the flux transmission tends to $T_\infty=D_1D_2e^{-2\kappa d}$, with $D_j=4\kappa k_j/(\kappa^2+k_j^2)$. The program integrates the Schrödinger equation numerically and compares the result with the derived formulas, in Hartree atomic units. It asserts the exact complex amplitude, flux conservation, reciprocity and the bounds on $T/T_\infty$ for twelve randomly chosen barriers. It also asserts the amplitudes and flux inside a barrier, the leading correction, the decay rate, and the value $D=2$ at $k=\kappa$. Factorization is tested by the cross ratio $T_{uu}T_{dd}/(T_{ud}T_{du})$ for spin-up and spin-down wavevectors $k_u$ and $k_d$. The output shows this ratio falling from 1.494 at 1 bohr to 1.000000 at 20 bohr. The spin polarization $P=(D_u-D_d)/(D_u+D_d)$ is 0.176 for $\kappa=0.5$ bohr$^{-1}$ and $-0.071$ for $\kappa=0.3$ bohr$^{-1}$, and the program asserts the change of sign.

## Program and output

```python
# Result under test: an electron crossing a rectangular barrier of thickness d
# between electrodes with wavevectors k1 and k2 has, for a thick barrier,
#   T -> D1 * D2 * exp(-2 kappa d),   Dj = 4 kappa kj / (kappa^2 + kj^2),
# where T is transmitted flux / incident flux and kappa is the decay constant.
# The exact T has the extra divisor |1 - rho1 rho2 q|^2, q = exp(-2 kappa d),
# rhoj = (kappa + i kj)/(kappa - i kj).
# Hartree atomic units, free-electron mass everywhere, energy E = 0.
# Independent road: numerical integration of psi'' = 2 (V - E) psi.
import numpy as np
from scipy.integrate import solve_ivp
from scipy.constants import physical_constants

BOHR_NM = physical_constants["Bohr radius"][0] * 1e9


def integrate_wave(k1, k2, kappa, d):
    """Return t, r, A, B for unit incident amplitude, by solving the ODE."""
    lead = 2.0
    x = d + lead
    psi = np.exp(1j * k2 * lead)
    state = np.array([psi, 1j * k2 * psi], dtype=complex)
    segments = [(d, -k2**2 / 2), (0.0, kappa**2 / 2), (-lead, -k1**2 / 2)]
    at_entrance = None
    for x_end, potential in segments:
        def rhs(_, y, v=potential):
            return np.array([y[1], 2 * v * y[0]])
        sol = solve_ivp(rhs, (x, x_end), state, method="DOP853",
                        rtol=1e-11, atol=1e-13)
        assert sol.success
        state = sol.y[:, -1]
        x = x_end
        if x_end == 0.0:
            at_entrance = state.copy()
    incident = 0.5 * (state[0] + state[1] / (1j * k1)) * np.exp(-1j * k1 * x)
    reflected = 0.5 * (state[0] - state[1] / (1j * k1)) * np.exp(1j * k1 * x)
    decaying = 0.5 * (at_entrance[0] - at_entrance[1] / kappa)
    growing = 0.5 * (at_entrance[0] + at_entrance[1] / kappa)
    return (1 / incident, reflected / incident,
            decaying / incident, growing / incident)


def T_numeric(k1, k2, kappa, d):
    return k2 / k1 * abs(integrate_wave(k1, k2, kappa, d)[0])**2


def t_formula(k1, k2, kappa, d):
    small = np.exp(-kappa * d) * (kappa + 1j * k1) * (kappa + 1j * k2)
    large = np.exp(kappa * d) * (kappa - 1j * k1) * (kappa - 1j * k2)
    return 4j * k1 * kappa / (small - large)


def D(k, kappa):
    return 4 * kappa * k / (kappa**2 + k**2)


def rho(k, kappa):
    return (kappa + 1j * k) / (kappa - 1j * k)


def T_thick(k1, k2, kappa, d):
    return D(k1, kappa) * D(k2, kappa) * np.exp(-2 * kappa * d)


def T_exact(k1, k2, kappa, d):
    q = np.exp(-2 * kappa * d)
    angle = 2 * np.arctan(k1 / kappa) + 2 * np.arctan(k2 / kappa)
    return T_thick(k1, k2, kappa, d) / (1 - 2 * q * np.cos(angle) + q**2)


def polarization(ku, kd, kappa):
    return ((ku - kd) / (ku + kd)
            * (kappa**2 - ku * kd) / (kappa**2 + ku * kd))


# Exact amplitude, flux balance, reciprocity and bounds on varied barriers
rng = np.random.default_rng(4)
for _ in range(12):
    k1, k2, kap = rng.uniform(0.15, 1.2, 3)
    thickness = rng.uniform(0.2, 4.0) / kap
    t, r, A, B = integrate_wave(k1, k2, kap, thickness)
    T = k2 / k1 * abs(t)**2
    q = np.exp(-2 * kap * thickness)
    assert abs(t / t_formula(k1, k2, kap, thickness) - 1) < 1e-7
    assert abs(T / T_exact(k1, k2, kap, thickness) - 1) < 1e-7
    assert abs(abs(r)**2 + T - 1) < 1e-7
    assert abs(T_numeric(k2, k1, kap, thickness) / T - 1) < 1e-7
    ratio = T / T_thick(k1, k2, kap, thickness)
    assert (1 + q)**-2 - 1e-7 < ratio < (1 - q)**-2 * (1 + 1e-7)

# Worked model
ku, kd, kappa, d = 0.6, 0.2, 0.5, 20.0
q_main = np.exp(-2 * kappa * d)
T_main_num = T_numeric(ku, kd, kappa, d)
T_main = T_thick(ku, kd, kappa, d)
assert abs(T_main_num / T_main - 1) < 1e-6

# Amplitudes inside a barrier of moderate thickness
d_mid = 4.0
q_mid = np.exp(-2 * kappa * d_mid)
t_mid, r_mid, A_mid, B_mid = integrate_wave(ku, kd, kappa, d_mid)
T_mid = kd / ku * abs(t_mid)**2
A0 = 2 * ku / (ku + 1j * kappa)
loop = rho(ku, kappa) * rho(kd, kappa) * q_mid
assert abs(B_mid / A_mid - rho(kd, kappa) * q_mid) < 1e-8
assert abs(A_mid - A0 / (1 - loop)) < 1e-8
barrier_flux = 2 * kappa * np.imag(np.conj(A_mid) * B_mid)
assert abs(barrier_flux / (ku * T_mid) - 1) < 1e-6
assert abs(abs(A0)**2 - ku * D(ku, kappa) / kappa) < 1e-12
assert abs(rho(kd, kappa).imag - D(kd, kappa) / 2) < 1e-12

# Leading correction to the thick-barrier law
d_corr = 8.0
q_corr = np.exp(-2 * kappa * d_corr)
angle_sum = 2 * np.arctan(ku / kappa) + 2 * np.arctan(kd / kappa)
deviation = T_numeric(ku, kd, kappa, d_corr) / T_thick(ku, kd, kappa, d_corr) - 1
leading = 2 * q_corr * np.cos(angle_sum)
assert abs(deviation - leading) < 5 * q_corr**2 + 1e-8

# Decay rate and the maximum of the interface factor at k = kappa
decay_rate = np.log(T_numeric(ku, kd, kappa, 16.0) / T_main_num) / 4.0
assert abs(decay_rate - 2 * kappa) < 1e-6
D_peak = np.sqrt(T_numeric(kappa, kappa, kappa, d) / q_main)
assert abs(D_peak - 2) < 1e-6
T_peak = T_numeric(kappa, kd, kappa, d)
for k_other in (0.1, 0.3, 0.45, 0.55, 0.8, 1.5):
    assert T_numeric(k_other, kd, kappa, d) < T_peak

# Factorization and spin contrast as functions of thickness
P = polarization(ku, kd, kappa)
mr_thick = 2 * P**2 / (1 - P**2)
rows = []
for thickness in (1.0, 2.0, 4.0, 8.0, 16.0, 20.0):
    Tuu = T_numeric(ku, ku, kappa, thickness)
    Tdd = T_numeric(kd, kd, kappa, thickness)
    Tud = T_numeric(ku, kd, kappa, thickness)
    Tdu = T_numeric(kd, ku, kappa, thickness)
    cross = Tuu * Tdd / (Tud * Tdu)
    mr = (Tuu + Tdd) / (Tud + Tdu) - 1
    rows.append((thickness, Tud, T_thick(ku, kd, kappa, thickness), cross, mr))
    if thickness == 1.0:
        Tuu_thin, Tdd_thin = Tuu, Tdd
    if thickness == d:
        Tuu_main, Tdd_main = Tuu, Tdd
assert abs(rows[0][3] - 1) > 0.1
assert abs(rows[-1][3] - 1) < 1e-6
assert abs(rows[-1][4] - mr_thick) < 1e-6
Tuu_thin_law = T_thick(ku, ku, kappa, 1.0)
assert Tuu_thin_law > 1 > Tuu_thin

# Polarization measured through a common second electrode; sign reversal
kappa_low, d_low, k_probe = 0.3, 40.0, 0.45


def P_numeric(kap, thickness):
    up = T_numeric(ku, k_probe, kap, thickness)
    down = T_numeric(kd, k_probe, kap, thickness)
    return (up - down) / (up + down)


P_num = P_numeric(kappa, d)
P_low_num = P_numeric(kappa_low, d_low)
P_low = polarization(ku, kd, kappa_low)
assert abs(P_num - P) < 1e-6
assert abs(P_low_num - P_low) < 1e-6
assert P_num > 0 > P_low_num
kappa_zero = np.sqrt(ku * kd)
assert abs(P_numeric(kappa_zero, 30.0)) < 1e-6

print(f"k_up, k_down, kappa = {ku:.2f}, {kd:.2f}, {kappa:.2f} bohr^-1")
print(f"band bottom up, down (E=0) = {-ku**2/2:.3f}, {-kd**2/2:.3f} hartree")
print(f"barrier top above E = {kappa**2/2:.3f} hartree")
print(f"main thickness d = {d:.1f} bohr = {d*BOHR_NM:.3f} nm")
print(f"D_up, D_down = {D(ku,kappa):.5f}, {D(kd,kappa):.5f} (no unit)")
print(f"exp(-2 kappa d) = {q_main:.5e} (no unit)")
print(f"main T up->down, thick law = {T_main:.5e} (no unit)")
print(f"main T up->down, integrated = {T_main_num:.5e} (no unit)")
print(f"main T up->up, down->down = {Tuu_main:.5e}, {Tdd_main:.5e} (no unit)")
print(f"decay rate of T, integrated = {decay_rate:.6f} bohr^-1")
print(f"D at k=kappa, from integrated T = {D_peak:.6f} (no unit)")
print("Amplitudes for up->down at d = 4 bohr (no unit):")
print(f"  q = {q_mid:.6f}, T = {T_mid:.6f}, |r|^2 = {abs(r_mid)**2:.6f}")
print(f"  A = {A_mid.real:.6f} {A_mid.imag:+.6f} i")
print(f"  B = {B_mid.real:.6f} {B_mid.imag:+.6f} i")
print(f"  A0 = {A0.real:.6f} {A0.imag:+.6f} i")
print(f"  barrier flux 2 kappa Im(A*B) = {barrier_flux:.6f} a.u.")
print(f"  incident flux times T = {ku*T_mid:.6f} a.u.")
print(f"2 phi_up + 2 phi_down = {angle_sum:.5f} rad")
print(f"T/T_thick - 1 at d = 8 bohr: integrated = {deviation:.4e} (no unit)")
print(f"  leading term 2 q cos = {leading:.4e} (no unit)")
print("d/bohr  T_up->down  thick law  cross ratio  MR ratio (no unit)")
for row in rows:
    print(f"{row[0]:5.1f}  {row[1]:.5e}  {row[2]:.5e}  {row[3]:.6f}  {row[4]:.6f}")
print(f"d=1 bohr, up->up: T = {Tuu_thin:.5f}, thick law = {Tuu_thin_law:.5f}")
print(f"d=1 bohr, down->down: T = {Tdd_thin:.5f} (no unit)")
print(f"P formula, integrated = {P:.6f}, {P_num:.6f} (no unit)")
print(f"MR ratio from P = {mr_thick:.6f} = {100*mr_thick:.3f} percent")
print(f"lower barrier: kappa = {kappa_low:.2f} bohr^-1, d = {d_low:.1f} bohr")
print(f"  top above E = {kappa_low**2/2:.3f} hartree")
print(f"  P formula, integrated = {P_low:.6f}, {P_low_num:.6f} (no unit)")
print(f"P vanishes at kappa = {kappa_zero:.5f} bohr^-1")
print("OK")
```

Output:

```
k_up, k_down, kappa = 0.60, 0.20, 0.50 bohr^-1
band bottom up, down (E=0) = -0.180, -0.020 hartree
barrier top above E = 0.125 hartree
main thickness d = 20.0 bohr = 1.058 nm
D_up, D_down = 1.96721, 1.37931 (no unit)
exp(-2 kappa d) = 2.06115e-09 (no unit)
main T up->down, thick law = 5.59273e-09 (no unit)
main T up->down, integrated = 5.59273e-09 (no unit)
main T up->up, down->down = 7.97651e-09, 3.92134e-09 (no unit)
decay rate of T, integrated = 1.000000 bohr^-1
D at k=kappa, from integrated T = 2.000000 (no unit)
Amplitudes for up->down at d = 4 bohr (no unit):
  q = 0.018316, T = 0.048252, |r|^2 = 0.951748
  A = 1.173248 -0.956797 i
  B = 0.027647 +0.002130 i
  A0 = 1.180328 -0.983607 i
  barrier flux 2 kappa Im(A*B) = 0.028951 a.u.
  incident flux times T = 0.028951 a.u.
2 phi_up + 2 phi_down = 2.51313 rad
T/T_thick - 1 at d = 8 bohr: integrated = -5.4255e-04 (no unit)
  leading term 2 q cos = -5.4273e-04 (no unit)
d/bohr  T_up->down  thick law  cross ratio  MR ratio (no unit)
  1.0  5.76825e-01  9.98203e-01  1.493908  0.228636
  2.0  2.96797e-01  3.67218e-01  1.197938  0.125527
  4.0  4.82516e-02  4.96976e-02  1.026861  0.071538
  8.0  9.09750e-04  9.10243e-04  1.000491  0.063831
 16.0  3.05353e-07  3.05353e-07  1.000000  0.063690
 20.0  5.59273e-09  5.59273e-09  1.000000  0.063689
d=1 bohr, up->up: T = 0.78084, thick law = 1.42367
d=1 bohr, down->down: T = 0.63657 (no unit)
P formula, integrated = 0.175676, 0.175676 (no unit)
MR ratio from P = 0.063689 = 6.369 percent
lower barrier: kappa = 0.30 bohr^-1, d = 40.0 bohr
  top above E = 0.045 hartree
  P formula, integrated = -0.071429, -0.071429 (no unit)
P vanishes at kappa = 0.34641 bohr^-1
OK
```
